# Shear modes of a trilayer from the bilayer frequency: test program

```python
# Result under test: for identical rigid layers joined by nearest-neighbour
# shear springs, the upper trilayer shear mode is sqrt(3/2) times the bilayer
# mode, and the lower one is 1/sqrt(2) times it.
# Symbols: mu = mass per area of one layer (kg/m^2), K = shear stiffness per
# area of one interface (N/m^3), nu = wavenumber (cm^-1), omega = 2 pi c nu.
# Example regime: few-layer graphene, with rough typical material values.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigh
from scipy.optimize import brentq

RAD_PER_CM = 2 * np.pi * const.c * 100  # rad/s for 1 cm^-1


def normal_modes(masses, springs):
    """Modes from the energy. A spring is (i, j, stiffness);
    index j = len(masses) stands for an immovable support."""
    n = len(masses)

    def energy(u):
        x = np.append(u, 0.0)
        return sum(0.5 * k * (x[i] - x[j]) ** 2 for i, j, k in springs)

    unit = np.eye(n)
    # This mixed difference is exact for a quadratic energy.
    hessian = np.array([[energy(unit[i] + unit[j]) - energy(unit[i])
                         - energy(unit[j]) for j in range(n)]
                        for i in range(n)])
    squares, vectors = eigh(hessian, np.diag(masses))
    return np.sqrt(np.maximum(squares, 0)) / RAD_PER_CM, vectors


# Inputs
nu_bilayer = 31.0            # cm^-1, given
lattice = 0.246e-9           # m, rough
carbon_mass = 12.011         # atomic mass units
nu_internal = 1580.0         # cm^-1, rough intralayer optical mode
sound_speed = 2.0e4          # m/s, rough in-plane longitudinal speed
wavelength = 532e-9          # m
aperture = 0.9
temperature = 300.0          # K

cell_area = np.sqrt(3) / 2 * lattice**2
mu = 2 * carbon_mass * const.atomic_mass / cell_area
K = mu * (nu_bilayer * RAD_PER_CM) ** 2 / 2
upper = np.sqrt(3 / 2) * nu_bilayer
lower = nu_bilayer / np.sqrt(2)
bulk = np.sqrt(2) * nu_bilayer

# Diagonalization of the bilayer, trilayer and a periodic stack
two, _ = normal_modes([mu] * 2, [(0, 1, K)])
three, shapes = normal_modes([mu] * 3, [(0, 1, K), (1, 2, K)])
ring_size = 20
ring, _ = normal_modes([mu] * ring_size,
                       [(i, (i + 1) % ring_size, K) for i in range(ring_size)])
assert abs(two[1] - nu_bilayer) < 1e-8
assert np.allclose(three[1:], [lower, upper], rtol=1e-9)
assert three[0] < 1e-3
assert abs(ring[-1] - bulk) < 1e-7
assert two[1] < three[2] < ring[-1]
upper_shape = shapes[:, 2] / shapes[0, 2]
lower_shape = shapes[:, 1] / shapes[0, 1]
assert np.allclose(upper_shape, [1, -2, 1], atol=1e-7)
assert np.allclose(lower_shape, [1, 0, -1], atol=1e-7)

# Newton's equations integrated in time (ps), period read from zero crossings
rate = K / mu * 1e-24


def newton(t, y):
    a, b, c = y[:3]
    return [*y[3:], rate * (b - a), rate * (a - 2 * b + c), rate * (b - c)]


def middle_crossing(t, y):
    return y[1]


run = solve_ivp(newton, (0, 2), [1, -2, 1, 0, 0, 0], method="DOP853",
                events=middle_crossing, rtol=1e-10, atol=1e-12, max_step=0.02)
crossings = run.t_events[0]
period = crossings[2] - crossings[0]
nu_time = 1 / (period * 1e-12 * const.c * 100)
assert abs(nu_time - upper) < 1e-4

# Isotropy of the registry energy: lattice sum of a repulsive Gaussian between
# two rigid honeycomb layers, lengths in nm, energy in arbitrary units.
a_nm = lattice * 1e9
a1 = np.array([a_nm, 0.0])
a2 = np.array([a_nm / 2, a_nm * np.sqrt(3) / 2])
tau = (a1 + a2) / 3
cells = np.array([i * a1 + j * a2 for i in range(-8, 9) for j in range(-8, 9)])


def registry_energy(shift):
    total = 0.0
    for basis in (0 * tau, 0 * tau, tau, -tau):
        d = cells + basis + shift
        total += np.exp(-(d**2).sum(axis=1) / 0.1**2).sum()
    return total


def curvatures(shift, h=1e-3):
    e = np.eye(2) * h
    hess = np.array([[registry_energy(shift + e[i] + e[j])
                      - registry_energy(shift + e[i] - e[j])
                      - registry_energy(shift - e[i] + e[j])
                      + registry_energy(shift - e[i] - e[j])
                      for j in range(2)] for i in range(2)]) / (4 * h * h)
    return np.linalg.eigvalsh(hess)


curv_ab = curvatures(tau)
curv_saddle = curvatures(1.5 * tau)
assert curv_ab[0] > 0
assert abs(curv_ab[1] / curv_ab[0] - 1) < 1e-4
assert curv_saddle[0] < 0 < curv_saddle[1]

# Effects outside the model
range_low, range_high = [
    normal_modes([mu] * 3, [(0, 1, K * s), (1, 2, K * s)])[0][2]
    for s in ((30.5 / nu_bilayer) ** 2, (31.5 / nu_bilayer) ** 2)]

stiff_fraction = 0.05
stiffer = normal_modes([mu] * 3, [(0, 1, K * (1 + stiff_fraction)),
                                  (1, 2, K * (1 + stiff_fraction))])[0]
shift_stiff = stiffer[2] - upper

second_fraction = 0.05
second = normal_modes([mu] * 3, [(0, 1, K), (1, 2, K),
                                 (0, 2, second_fraction * K)])[0]
assert abs(second[2] - upper) < 1e-8
assert abs(second[1] - lower * np.sqrt(1 + 2 * second_fraction)) < 1e-8

support_fraction = 0.10
supported = normal_modes([mu] * 3, [(0, 1, K), (1, 2, K),
                                    (0, 3, support_fraction * K)])[0]
shift_support = supported[2] - upper
assert abs(shift_support / (upper * support_fraction / 36) - 1) < 0.10

# Flexible layers: two sublattices per layer; all interlayer force acts on one.
k_internal = mu * (nu_internal * RAD_PER_CM) ** 2 / 4


def flexible(layers, scale):
    springs = [(2 * i, 2 * i + 1, k_internal) for i in range(layers)]
    springs += [(2 * i, 2 * i + 2, K * scale) for i in range(layers - 1)]
    return normal_modes([mu / 2] * (2 * layers), springs)[0]


scale_fit = brentq(lambda s: flexible(2, s)[1] - nu_bilayer, 0.9, 1.1)
shift_flexible = flexible(3, scale_fit)[2] - upper
expected = -upper * (upper**2 - nu_bilayer**2) / (2 * nu_internal**2)
assert abs(shift_flexible / expected - 1) < 0.05

# Largest in-plane wavevector passed on by the lens in backscattering; in-plane
# stiffness acts on every layer as a spring to a fixed support.
q_max = 2 * aperture * 2 * np.pi / wavelength
k_plane = mu * (sound_speed * q_max) ** 2
moving = normal_modes([mu] * 3, [(0, 1, K), (1, 2, K)]
                      + [(i, 3, k_plane) for i in range(3)])[0]
shift_q = moving[2] - upper

quantum = const.h * const.c * upper * 100
occupation = 1 / np.expm1(quantum / (const.k * temperature))

print(f"Input bilayer shear mode: {nu_bilayer:.1f} cm^-1")
print(f"Input lattice constant (rough): {lattice * 1e9:.3f} nm")
print(f"Input carbon atomic mass: {carbon_mass:.3f} u")
print(f"Area of two-atom cell: {cell_area * 1e18:.5f} nm^2")
print(f"Mass per area of a layer: {mu:.3e} kg/m^2")
print(f"Bilayer angular frequency: {nu_bilayer * RAD_PER_CM:.3e} rad/s")
print(f"Interface shear stiffness K: {K:.3e} N/m^3")
print(f"Ratio upper trilayer/bilayer, diagonalized: {three[2] / two[1]:.5f}")
print(f"Trilayer upper mode, diagonalized: {three[2]:.2f} cm^-1")
print(f"Trilayer upper mode, rounded: {three[2]:.0f} cm^-1")
print(f"Trilayer upper mode: {quantum / const.h * 1e-12:.3f} THz")
print(f"Trilayer upper mode: {quantum / const.e * 1e3:.3f} meV")
print(f"Trilayer lower mode, diagonalized: {three[1]:.2f} cm^-1")
print("Upper pattern (layers 1,2,3):",
      " ".join(f"{x:.3f}" for x in upper_shape))
print(f"Period from time integration: {period:.4f} ps")
print(f"Upper mode from time integration: {nu_time:.2f} cm^-1")
print(f"Bulk antiphase mode, periodic stack: {ring[-1]:.2f} cm^-1")
print(f"AB registry curvature ratio: {curv_ab[1] / curv_ab[0]:.6f}")
print(f"Saddle registry curvature ratio: {curv_saddle[1] / curv_saddle[0]:.3f}")
print(f"Upper mode if bilayer is 30.5 cm^-1: {range_low:.2f} cm^-1")
print(f"Upper mode if bilayer is 31.5 cm^-1: {range_high:.2f} cm^-1")
print(f"Assumed change of K in trilayer: {100 * stiff_fraction:.0f} %")
print(f"Upper-mode shift from change of K: {shift_stiff:+.2f} cm^-1")
print(f"Assumed second-neighbour spring: {100 * second_fraction:.0f} % of K")
print(f"Upper mode with second neighbours: {second[2]:.2f} cm^-1")
print(f"Lower mode with second neighbours: {second[1]:.2f} cm^-1")
print(f"Assumed substrate spring: {100 * support_fraction:.0f} % of K")
print(f"Upper-mode shift from substrate: {shift_support:+.3f} cm^-1")
print(f"Input internal optical mode (rough): {nu_internal:.0f} cm^-1")
print(f"Upper-mode shift from flexible layers: {shift_flexible:+.4f} cm^-1")
print(f"Input in-plane sound speed (rough): {sound_speed / 1e3:.0f} km/s")
print(f"Input light wavelength: {wavelength * 1e9:.0f} nm")
print(f"Input numerical aperture: {aperture:.1f} (no unit)")
print(f"Largest in-plane wavevector: {q_max * 1e-9:.4f} nm^-1")
print(f"Upper-mode shift at that wavevector: {shift_q:+.3f} cm^-1")
print(f"Input temperature: {temperature:.0f} K")
print(f"Mean thermal quanta in upper mode: {occupation:.2f} (no unit)")
print("PASS")
```

Printed output:

```
Input bilayer shear mode: 31.0 cm^-1
Input lattice constant (rough): 0.246 nm
Input carbon atomic mass: 12.011 u
Area of two-atom cell: 0.05241 nm^2
Mass per area of a layer: 7.611e-07 kg/m^2
Bilayer angular frequency: 5.839e+12 rad/s
Interface shear stiffness K: 1.298e+19 N/m^3
Ratio upper trilayer/bilayer, diagonalized: 1.22474
Trilayer upper mode, diagonalized: 37.97 cm^-1
Trilayer upper mode, rounded: 38 cm^-1
Trilayer upper mode: 1.138 THz
Trilayer upper mode: 4.707 meV
Trilayer lower mode, diagonalized: 21.92 cm^-1
Upper pattern (layers 1,2,3): 1.000 -2.000 1.000
Period from time integration: 0.8786 ps
Upper mode from time integration: 37.97 cm^-1
Bulk antiphase mode, periodic stack: 43.84 cm^-1
AB registry curvature ratio: 1.000000
Saddle registry curvature ratio: -5.114
Upper mode if bilayer is 30.5 cm^-1: 37.35 cm^-1
Upper mode if bilayer is 31.5 cm^-1: 38.58 cm^-1
Assumed change of K in trilayer: 5 %
Upper-mode shift from change of K: +0.94 cm^-1
Assumed second-neighbour spring: 5 % of K
Upper mode with second neighbours: 37.97 cm^-1
Lower mode with second neighbours: 22.99 cm^-1
Assumed substrate spring: 10 % of K
Upper-mode shift from substrate: +0.109 cm^-1
Input internal optical mode (rough): 1580 cm^-1
Upper-mode shift from flexible layers: -0.0037 cm^-1
Input in-plane sound speed (rough): 20 km/s
Input light wavelength: 532 nm
Input numerical aperture: 0.9 (no unit)
Largest in-plane wavevector: 0.0213 nm^-1
Upper-mode shift at that wavevector: +0.067 cm^-1
Input temperature: 300 K
Mean thermal quanta in upper mode: 5.01 (no unit)
PASS
```
